# Why H2/H2O beats O2 in scale pores at low oxygen activity: test program

```python
"""Oxygen transport through a gas-filled pore between two walls of fixed
oxygen activity: H2/H2O carrier against molecular O2.

Result under test (fluxes in mol of O atoms per area and time):
  J_O2 = 2 D_O (p1 - p2) / (Rg T L)
  J_c  = P_h D_w D_H (R1 - R2) / (Rg T L (1 + R1) (D_H + D_w R2))
p1, p2 : O2 pressure at outer and inner wall;  p0 = 1 bar
R      : p_H2O/p_H2 = K sqrt(p_O2/p0) at a wall
P_h    : p_H2 + p_H2O at the outer wall
D_H, D_w, D_O : pore diffusivities of H2, H2O, O2 in stagnant N2
L, d   : pore length and diameter.  SI units inside the program.
"""
import numpy as np
from scipy.constants import R as Rg, k as kB, bar
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs (rough typical values for a pore in NiO on Ni) ----------
T = 1273.0
L, d = 20e-6, 1e-6
p0 = bar
P_h = 0.02 * bar
p_inner = 5e-11 * bar
p_outer = 10 * p_inner
dH, dS = -250e3, -57.0            # H2 + 1/2 O2 = H2O, J/mol and J/(mol K)
D_HN, D_wN, D_ON, D_Hw = 10e-4, 3.3e-4, 2.6e-4, 11e-4   # m2/s at 1 bar
viscosity = 5e-5                  # Pa s
V_oxide = 11e-6                   # m3 per mol NiO
M = {"H2": 2.016e-3, "H2O": 18.015e-3, "O2": 31.998e-3, "N2": 28.014e-3}

dG = dH - T * dS
K = np.exp(-dG / (Rg * T))
speed = {s: np.sqrt(8 * Rg * T / (np.pi * m)) for s, m in M.items()}
D_K = {s: d * v / 3 for s, v in speed.items()}
D_H = 1 / (1 / D_HN + 1 / D_K["H2"])
D_w = 1 / (1 / D_wN + 1 / D_K["H2O"])
D_O = 1 / (1 / D_ON + 1 / D_K["O2"])


def water_ratio(p_O2, K_eq=K):
    return K_eq * np.sqrt(p_O2 / p0)


def carrier_formula(Ph, R1, R2):
    return (Ph * D_w * D_H * (R1 - R2)
            / (Rg * T * L * (1 + R1) * (D_H + D_w * R2)))


def oxygen_flux(p1, p2):
    return 2 * D_O * (p1 - p2) / (Rg * T * L)


def solve_walls(Ph, R1, R2, reaction_probability=None):
    """Linear solve of wall conditions and zero net hydrogen flux.
    Returns H2O and H2 pressures at outer, then inner wall."""
    outer = [1, -R1, 0, 0]
    if reaction_probability is not None:
        g = reaction_probability * speed["H2"] / 4
        outer = [-g / R1, g + D_H / L, 0, -D_H / L]
    A = np.array([outer, [0, 0, 1, -R2], [1, 1, 0, 0],
                  [D_w, D_H, -D_w, -D_H]], float)
    return np.linalg.solve(A, [0, 0, Ph, 0])


def carrier_numeric(Ph, R1, R2, reaction_probability=None):
    w1, h1, w2, h2 = solve_walls(Ph, R1, R2, reaction_probability)
    return D_H * (h2 - h1) / (Rg * T * L)


def advantage(p1, p2, K_eq=K):
    """Flux ratio from the linear solve, not from the closed formula."""
    return (carrier_numeric(P_h, water_ratio(p1, K_eq), water_ratio(p2, K_eq))
            / oxygen_flux(p1, p2))


# ---------- test: equilibrium ratio from Gibbs energy minimization ----------
lnK_test = 2.0


def gibbs(extent):
    n = np.array([1 - extent, extent, 0.6 - extent / 2])
    return -lnK_test * extent + np.sum(n * np.log(n / n.sum()))


xi = minimize_scalar(gibbs, bounds=(1e-6, 1 - 1e-6), method="bounded",
                     options={"xatol": 1e-11}).x
n_eq = np.array([1 - xi, xi, 0.6 - xi / 2])
x_O2 = n_eq[2] / n_eq.sum()
# minimizer locates a flat minimum only to about the root of machine precision
assert abs(n_eq[1] / n_eq[0] / (np.exp(lnK_test) * np.sqrt(x_O2)) - 1) < 1e-5

# ---------- test: Knudsen diffusivity from chords of a tube ----------
nodes, weights = np.polynomial.legendre.leggauss(80)
theta = (nodes + 1) * np.pi / 2
phi = nodes * np.pi / 2
TH, PH = np.meshgrid(theta, phi, indexing="ij")
W = np.outer(weights, weights) * (np.pi / 2) ** 2
normal = np.sin(TH) * np.cos(PH)
tangent = np.sin(TH) * np.sin(PH)
chord = d * normal / (normal**2 + tangent**2)
cosine_law = normal * np.sin(TH) / np.pi
mean_z2 = np.sum(W * cosine_law * (chord * np.cos(TH)) ** 2)
mean_chord = np.sum(W * cosine_law * chord)
# speeds in units of sqrt(2 kT/m); molecules leave the wall flux-weighted
inverse_speed = (quad(lambda u: u**2 * np.exp(-u * u), 0, np.inf)[0]
                 / quad(lambda u: u**3 * np.exp(-u * u), 0, np.inf)[0])
thermal = np.sqrt(2 * Rg * T / M["H2"])
D_chords = mean_z2 / (2 * mean_chord * inverse_speed / thermal)
assert abs(mean_z2 / (2 * d * d / 3) - 1) < 1e-8
assert abs(mean_chord / d - 1) < 1e-8
assert abs(D_chords / D_K["H2"] - 1) < 1e-8

# ---------- test: closed flux formula against the linear solve ----------
for R1, R2 in [(0.01, 0.003), (2.0, 0.4), (30.0, 9.0), (420.0, 130.0)]:
    assert abs(carrier_numeric(P_h, R1, R2)
               / carrier_formula(P_h, R1, R2) - 1) < 1e-8

# ---------- test: dusty-gas integration, order H2, H2O, N2 ----------
inv_D = np.array([[0, 1 / D_Hw, 1 / D_HN],
                  [1 / D_Hw, 0, 1 / D_wN],
                  [1 / D_HN, 1 / D_wN, 0]])
knudsen = np.array([D_K["H2"], D_K["H2O"], D_K["N2"]])
permeability = d * d / 32


def dusty_flux(Ph, R1, R2):
    def slope(p, J):
        N = np.array([-J, J, 0.0])
        P = p.sum()
        x = p / P
        friction = N / knudsen + (P / p0) * (N * (inv_D @ x)
                                             - x * (inv_D @ N))
        viscous = x * permeability * P / (viscosity * knudsen)
        dP = -Rg * T * np.sum(N / knudsen) / (1 + viscous.sum())
        return -Rg * T * friction - viscous * dP

    def mismatch(J):
        h1 = Ph / (1 + R1)
        p = np.array([h1, R1 * h1, p0 - Ph])
        steps = 20
        h = L / steps
        for _ in range(steps):
            a = slope(p, J)
            b = slope(p + h * a / 2, J)
            c = slope(p + h * b / 2, J)
            e = slope(p + h * c, J)
            p = p + h * (a + 2 * b + 2 * c + e) / 6
        return p[1] - R2 * p[0]

    J_top = 1.5 * D_w * Ph * R1 / (1 + R1) / (Rg * T * L)
    return brentq(mismatch, 0, J_top, xtol=1e-18, rtol=1e-12)


for R1, R2 in [(0.01, 0.003), (2.0, 0.4), (420.0, 130.0)]:
    trace = 1e-5 * bar
    # remaining difference is of the order of the dilution, 1e-5
    assert abs(dusty_flux(trace, R1, R2)
               / carrier_formula(trace, R1, R2) - 1) < 1e-4

# ---------- test: fluxes add although H2 and O2 react in the pore ----------
a_w, a_h, a_o, K_t, rate = 1.0, 3.0, 0.8, 2.0, 5.0
o1, o2 = 1.0, 0.1
r1, r2 = K_t * np.sqrt(o1), K_t * np.sqrt(o2)


def reacting(z, y):
    w, dw, h, dh, o, do = y
    r = rate * (K_t**2 * h**2 * o - w**2)
    return np.array([dw, -2 * r / a_w, dh, 2 * r / a_h, do, r / a_o])


def walls(a, b):
    return np.array([a[4] - o1, a[0] - r1 * a[2], a[0] + a[2] - 1,
                     b[4] - o2, b[0] - r2 * b[2], a_w * b[1] + a_h * b[3]])


mesh = np.linspace(0, 1, 41)
guess = np.zeros((6, mesh.size))
guess[0], guess[2], guess[4] = 0.5, 0.5, 0.5
bvp = solve_bvp(reacting, walls, mesh, guess, tol=1e-8, max_nodes=20000)
assert bvp.success
start, end = bvp.sol(0.0), bvp.sol(1.0)
total = -(a_w * start[1] + 2 * a_o * start[5])
separate = (a_w * a_h * (r1 - r2) / ((1 + r1) * (a_h + a_w * r2))
            + 2 * a_o * (o1 - o2))
assert abs(total / separate - 1) < 1e-5
assert abs(start[1] - end[1]) > 0.01      # the reaction really is active

# ---------- test: limiting slopes, peak of carrier flux, crossover ----------
pressure_ratio = p_outer / p_inner
r = np.sqrt(pressure_ratio)


def log_slope(R2):
    p = p0 * (R2 / K) ** 2
    f = 1.05
    return np.log(advantage(pressure_ratio * p * f, p * f)
                  / advantage(pressure_ratio * p / f, p / f)) / (2 * np.log(f))


slope_dry, slope_wet = log_slope(1e-4), log_slope(1e4)
assert abs(slope_dry + 0.5) < 1e-2 and abs(slope_wet + 1.5) < 1e-2

peak = minimize_scalar(
    lambda u: -carrier_numeric(P_h, r * np.exp(u), np.exp(u)),
    bounds=(-6, 6), method="bounded", options={"xatol": 1e-9})
R2_peak = np.exp(peak.x)
assert abs(r * R2_peak**2 / (D_H / D_w) - 1) < 1e-4
p_peak = p0 * (R2_peak / K) ** 2

log_cross = brentq(lambda u: np.log(advantage(pressure_ratio * np.exp(u),
                                              np.exp(u))),
                   np.log(p_inner), np.log(p0 / 100))
p_cross = np.exp(log_cross)
R2_wet = (P_h * K**2 * D_H / (2 * D_O * p0 * r * (1 + r))) ** (1 / 3)
assert abs(p0 * (R2_wet / K) ** 2 / p_cross - 1) < 1e-2

# ---------- worked example ----------
R1, R2 = water_ratio(p_outer), water_ratio(p_inner)
w1, h1, w2, h2 = solve_walls(P_h, R1, R2)
J_c = carrier_formula(P_h, R1, R2)
J_O2 = oxygen_flux(p_outer, p_inner)
G = J_c / J_O2
G_formula = (P_h * K**2 * D_w * D_H / (2 * D_O * p0 * (R1 + R2) * (1 + R1)
                                       * (D_H + D_w * R2)))
assert abs(G_formula / advantage(p_outer, p_inner) - 1) < 1e-7
mobility = D_w / D_O
pressure_factor = (w1 - w2) / (2 * (p_outer - p_inner))
assert abs(mobility * pressure_factor / G - 1) < 1e-6
assert G > 1e3 and mobility < 10
G_air = advantage(0.21 * bar, p_inner)
assert G_air < 1

volume = np.pi * d * d / 4 * L
count_O2 = (p_outer + p_inner) / 2 * volume / (kB * T)
count_H2 = (h1 + h2) / 2 * volume / (kB * T)

# ---------- neglected effects ----------
dilution_error = dusty_flux(P_h, R1, R2) / J_c - 1
assert abs(dilution_error) < 0.05
K_shift = K * np.exp(10e3 / (Rg * T))
G_shift = advantage(p_outer, p_inner, K_shift) / G
g_half = 4 * D_H / (speed["H2"] * L)
# wet-limit series law: small departures of order 1/R are expected
for g in (g_half, g_half / 100):
    assert abs(carrier_numeric(P_h, R1, R2, g) * (1 + g_half / g)
               / J_c - 1) < 2e-2
g_parity = g_half / (G - 1)


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


to_cm2 = 1e4
growth = V_oxide * 1e6 * 3600
show("temperature", T, "K", ".0f")
show("pore length", L * 1e6, "um")
show("pore diameter", d * 1e6, "um")
show("total gas pressure", p0 / bar, "bar")
show("P_h at outer wall", P_h / bar, "bar")
show("O2 pressure, outer wall", p_outer / bar, "bar")
show("O2 pressure, inner wall", p_inner / bar, "bar")
show("reaction enthalpy (rough)", dH / 1e3, "kJ/mol")
show("reaction entropy (rough)", dS, "J/(mol K)")
show("reaction Gibbs energy", dG / 1e3, "kJ/mol", ".1f")
show("equilibrium constant K", K)
for name, Db, D in (("H2", D_HN, D_H), ("H2O", D_wN, D_w), ("O2", D_ON, D_O)):
    print(f"{name}: mean speed {speed[name]:.0f} m/s; D in N2 "
          f"{Db*to_cm2:.2f}, Knudsen {D_K[name]*to_cm2:.2f}, "
          f"pore {D*to_cm2:.2f} cm2/s")
show("D of H2 in H2O (rough)", D_Hw * to_cm2, "cm2/s")
show("gas viscosity (rough)", viscosity, "Pa s")
show("H2O/H2 ratio R1, outer wall", R1, "", ".1f")
show("H2O/H2 ratio R2, inner wall", R2, "", ".1f")
show("H2 pressure, outer wall", h1 / bar, "bar", ".3e")
show("H2 pressure, inner wall", h2 / bar, "bar", ".3e")
show("H2O pressure, outer wall", w1 / bar, "bar", ".6f")
show("H2O pressure, inner wall", w2 / bar, "bar", ".6f")
show("H2O pressure difference", (w1 - w2) / bar, "bar", ".3e")
show("H2 pressure difference", (h2 - h1) / bar, "bar", ".3e")
show("O2 pressure difference", (p_outer - p_inner) / bar, "bar", ".3e")
show("carrier flux J_c", J_c / to_cm2, "mol O/(cm2 s)", ".3e")
show("O2 flux J_O2", J_O2 / to_cm2, "mol O/(cm2 s)", ".3e")
show("flux ratio G", G, "", ".3e")
show("mobility factor D_w/D_O", mobility)
show("pressure factor", pressure_factor, "", ".3e")
show("NiO molar volume (rough)", V_oxide * 1e6, "cm3/mol")
show("NiO growth fed by carrier", J_c * growth, "um/h")
show("NiO growth fed by O2", J_O2 * growth, "um/h")
show("mean number of O2 molecules in pore", count_O2)
show("mean number of H2 molecules in pore", count_H2)
show("slope d ln G/d ln p_O2, R << 1", slope_dry, "", ".3f")
show("slope d ln G/d ln p_O2, R >> 1", slope_wet, "", ".3f")
show("R1*R2 at peak carrier flux", r * R2_peak**2)
show("inner O2 pressure at peak carrier flux", p_peak / bar, "bar")
show("inner O2 pressure at crossover G = 1", p_cross / bar, "bar")
show("G, outer wall at 0.21 bar O2", G_air)
show("dusty-gas change of J_c", 100 * dilution_error, "%")
show("factor on G if Gibbs energy is 10 kJ/mol lower", G_shift)
show("reaction probability g_h halving J_c", g_half)
show("reaction probability at parity with O2", g_parity)
print("all assertions hold")
```

Running it gives:

```
temperature: 1273 K
pore length: 20 um
pore diameter: 1 um
total gas pressure: 1 bar
P_h at outer wall: 0.02 bar
O2 pressure, outer wall: 5e-10 bar
O2 pressure, inner wall: 5e-11 bar
reaction enthalpy (rough): -250 kJ/mol
reaction entropy (rough): -57 J/(mol K)
reaction Gibbs energy: -177.4 kJ/mol
equilibrium constant K: 1.91e+07
H2: mean speed 3656 m/s; D in N2 10.00, Knudsen 12.19, pore 5.49 cm2/s
H2O: mean speed 1223 m/s; D in N2 3.30, Knudsen 4.08, pore 1.82 cm2/s
O2: mean speed 918 m/s; D in N2 2.60, Knudsen 3.06, pore 1.41 cm2/s
D of H2 in H2O (rough): 11 cm2/s
gas viscosity (rough): 5e-05 Pa s
H2O/H2 ratio R1, outer wall: 426.7
H2O/H2 ratio R2, inner wall: 134.9
H2 pressure, outer wall: 4.676e-05 bar
H2 pressure, inner wall: 1.457e-04 bar
H2O pressure, outer wall: 0.019953 bar
H2O pressure, inner wall: 0.019655 bar
H2O pressure difference: 2.979e-04 bar
H2 pressure difference: 9.890e-05 bar
O2 pressure difference: 4.500e-10 bar
carrier flux J_c: 2.566e-06 mol O/(cm2 s)
O2 flux J_O2: 5.976e-12 mol O/(cm2 s)
flux ratio G: 4.295e+05
mobility factor D_w/D_O: 1.3
pressure factor: 3.310e+05
NiO molar volume (rough): 11 cm3/mol
NiO growth fed by carrier: 1.02e+03 um/h
NiO growth fed by O2: 0.00237 um/h
mean number of O2 molecules in pore: 0.0246
mean number of H2 molecules in pore: 8.6e+03
slope d ln G/d ln p_O2, R << 1: -0.500
slope d ln G/d ln p_O2, R >> 1: -1.500
R1*R2 at peak carrier flux: 3.01
inner O2 pressure at peak carrier flux: 2.62e-15 bar
inner O2 pressure at crossover G = 1: 2.89e-07 bar
G, outer wall at 0.21 bar O2: 0.00135
dusty-gas change of J_c: 0.118 %
factor on G if Gibbs energy is 10 kJ/mol lower: 0.395
reaction probability g_h halving J_c: 0.03
reaction probability at parity with O2: 7e-08
all assertions hold
```
